# Germanium fraction and relaxation of a SiGe film from two lattice constants: a numerical check

```python
"""Composition and relaxation of a SiGe film on (001) Si from two lattice constants.

Result under test: with p = a_par - a_Si, n = a_perp - a_Si, D = a_Ge - a_Si,
k = 2*C12/C11, the germanium fraction x and the degree of relaxation R obey
    x = (n + k*p) / ((1 + k)*D),    R = p / (x*D),
where k depends on x through linearly interpolated stiffnesses, so that x is
the root of a quadratic.  a_par and a_perp are the in-plane and normal lattice
constants of the film.  Lengths are in nm, stiffnesses and stresses in GPa.
Material parameters other than a_Si are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, fsolve

A_SI = constants.value("lattice parameter of silicon") * 1e9
A_GE = 0.5658
D = A_GE - A_SI
C_SI = np.array([166.0, 64.0, 80.0])   # C11, C12, C44
C_GE = np.array([129.0, 48.0, 67.0])
Z_AXIS = np.array([0.0, 0.0, 1.0])


def stiffness(x):
    return C_SI + x * (C_GE - C_SI)


def elastic_tensor(c):
    c11, c12, c44 = c
    unit = np.eye(3)
    t = c12 * np.einsum("ij,kl->ijkl", unit, unit)
    t += c44 * (np.einsum("ik,jl->ijkl", unit, unit)
                + np.einsum("il,jk->ijkl", unit, unit))
    for i in range(3):
        t[i, i, i, i] += c11 - c12 - 2 * c44
    return t


def minimum_energy_strain(c, in_plane, normal):
    """Minimize elastic energy over all strains that leave the plane fixed."""
    t = elastic_tensor(c)
    modes = [(np.outer(normal, e) + np.outer(e, normal)) / 2 for e in np.eye(3)]
    hessian = np.array([[np.einsum("ij,ijkl,kl", a, t, b) for b in modes]
                        for a in modes])
    gradient = np.array([np.einsum("ij,ijkl,kl", a, t, in_plane) for a in modes])
    amplitudes = -np.linalg.solve(hessian, gradient)
    return in_plane + sum(q * m for q, m in zip(amplitudes, modes))


def build_film(x, relaxation):
    """Forward model: lattice constants of a film of known x and R."""
    a0 = (1 - x) * A_SI + x * A_GE
    a_par = A_SI + relaxation * (a0 - A_SI)
    e = (a_par - a0) / a0
    strain = minimum_energy_strain(stiffness(x), np.diag([e, e, 0.0]), Z_AXIS)
    return a_par, a0 * (1 + strain[2, 2])


def composition(p, n, c_si=C_SI, c_ge=C_GE, d=D):
    """Closed-form root of the zero-normal-stress quadratic."""
    dc = c_ge - c_si
    q0 = c_si[0] * n + 2 * c_si[1] * p
    q1 = dc[0] * n + 2 * dc[1] * p - d * (c_si[0] + 2 * c_si[1])
    q2 = -d * (dc[0] + 2 * dc[1])
    return 2 * q0 / (-q1 + np.sqrt(q1**2 - 4 * q0 * q2))


def invert(a_par, a_perp):
    x = composition(a_par - A_SI, a_perp - A_SI)
    return x, (a_par - A_SI) / (x * D)


# Known films are recovered, from coherent to slightly over-relaxed.
round_trip_error = 0.0
for x_true in (0.1, 0.3, 0.6, 0.95):
    for r_true in (0.0, 0.5, 1.0, 1.04):
        found = invert(*build_film(x_true, r_true))
        round_trip_error = max(round_trip_error, abs(found[0] - x_true),
                               abs(found[1] - r_true))
assert round_trip_error < 1e-9

# One root in (0,1) whenever the stress changes sign, for random stiffnesses.
rng = np.random.default_rng(4)
grid = np.linspace(0, 1, 2001)
cases = 0
for _ in range(600):
    low = np.array([rng.uniform(100, 200), rng.uniform(20, 90)])
    high = np.array([rng.uniform(100, 200), rng.uniform(20, 90)])
    p_r, n_r = rng.uniform(-0.3, 1.3, 2)

    def normal_stress(x):
        c11 = (1 - x) * low[0] + x * high[0]
        c12 = (1 - x) * low[1] + x * high[1]
        return c11 * (n_r - x) + 2 * c12 * (p_r - x)

    if normal_stress(0.0) > 0 > normal_stress(1.0):
        cases += 1
        signs = np.sign(normal_stress(grid))
        assert np.count_nonzero(np.diff(signs)) == 1
        root = brentq(normal_stress, 0, 1, xtol=1e-13)
        assert abs(root - composition(p_r, n_r, low, high, 1.0)) < 1e-9
assert cases > 100

# Worked example.
a_par, a_perp = 0.5479, 0.5515
p, n = a_par - A_SI, a_perp - A_SI
x, R = invert(a_par, a_perp)
c11, c12, c44 = stiffness(x)
k = 2 * c12 / c11
a0 = (a_perp + k * a_par) / (1 + k)
e_par, e_perp = a_par / a0 - 1, a_perp / a0 - 1
searched = fsolve(lambda v: (np.array(build_film(*v)) - [a_par, a_perp]) / D,
                  [0.5, 0.5], xtol=1e-12)
assert np.allclose(searched, [x, R], atol=1e-8)
assert abs(a0 - (A_SI + x * D)) < 1e-12
assert a_par < a0 < a_perp
assert abs(R - (1 + k) * p / (n + k * p)) < 1e-10

# In-plane stress from the full tensor, and vanishing normal stress.
strain = minimum_energy_strain(stiffness(x), np.diag([e_par, e_par, 0]), Z_AXIS)
stress = np.einsum("ijkl,kl->ij", elastic_tensor(stiffness(x)), strain)
modulus = c11 + c12 - 2 * c12**2 / c11
assert abs(strain[2, 2] - e_perp) < 1e-12
assert abs(stress[0, 0] - modulus * e_par) < 1e-10
assert abs(stress[2, 2]) < 1e-10

# Unequal relaxation along the two <110> directions: only the sum enters.
u = np.array([1, 1, 0]) / np.sqrt(2)
v = np.array([1, -1, 0]) / np.sqrt(2)
uneven = minimum_energy_strain(stiffness(x), -0.005 * np.outer(u, u)
                               - 0.002 * np.outer(v, v), Z_AXIS)
assert abs(uneven[2, 2] - c12 / c11 * 0.007) < 1e-12
assert max(abs(uneven[0, 2]), abs(uneven[1, 2])) < 1e-12

# The strain ratio is special to the (001) face.
n111 = np.ones(3) / np.sqrt(3)
tilted = minimum_energy_strain(stiffness(x), np.eye(3) - np.outer(n111, n111), n111)
k111 = -n111 @ tilted @ n111
assert abs(k111 - k) > 0.2

# Reading errors: derived slopes against finite differences.
dc = C_GE - C_SI
S = D * (c11 + 2 * c12) - dc[0] * (n - x * D) - 2 * dc[1] * (p - x * D)
dx_perp, dx_par = c11 / S, 2 * c12 / S
dR_perp = -R / x * dx_perp
dR_par = 1 / (x * D) - R / x * dx_par
h = 1e-6
fd_par = (np.array(invert(a_par + h, a_perp)) - invert(a_par - h, a_perp)) / (2 * h)
fd_perp = (np.array(invert(a_par, a_perp + h)) - invert(a_par, a_perp - h)) / (2 * h)
assert np.allclose(fd_par, [dx_par, dR_par], rtol=1e-5)
assert np.allclose(fd_perp, [dx_perp, dR_perp], rtol=1e-5)
reading = 1e-4
x_error = reading * np.hypot(dx_par, dx_perp)
R_error = reading * np.hypot(dR_par, dR_perp)

# Shortcuts that give other answers.
x_normal_only = n / D
x_coherent = composition(0.0, n)
k_si = 2 * C_SI[1] / C_SI[0]
x_fixed_k = (n + k_si * p) / ((1 + k_si) * D)
assert x_normal_only > x > x_coherent
assert abs(x_fixed_k - x) < 1e-3

# Neglected effect: bowing of the lattice constant below Vegard's line.
bowing = 0.0027


def bowed_excess(y):
    return D * y - bowing * y * (1 - y)


def bowed_stress(y):
    b11, b12, _ = stiffness(y)
    return b11 * (n - bowed_excess(y)) + 2 * b12 * (p - bowed_excess(y))


x_bowed = brentq(bowed_stress, 0, 1, xtol=1e-13)
R_bowed = p / bowed_excess(x_bowed)
assert abs(R_bowed - R) < 2e-3

# Neglected effect: finite strain with third-order elastic constants.
C111, C112, C123 = -800.0, -450.0, -70.0


def finite_strain_stress(y):
    b11, b12, _ = stiffness(y)
    free = A_SI + y * D
    s = ((a_par / free)**2 - 1) / 2
    t = ((a_perp / free)**2 - 1) / 2
    return (b11 * t + 2 * b12 * s + C111 * t**2 / 2
            + C112 * (s**2 + 2 * s * t) + C123 * s**2)


x_finite = brentq(finite_strain_stress, 0, 1, xtol=1e-13)
R_finite = p / (x_finite * D)

# Neglected effect: five percent uncertainty of the stiffness ratio.
k_high = 1.05 * k
x_stiff = (n + k_high * p) / ((1 + k_high) * D)
R_stiff = p / (x_stiff * D)

# Neglected effect: the unmeasured in-plane direction is longer.
azimuth_difference = 5e-4
x_azimuth, R_azimuth = invert(a_par + azimuth_difference / 2, a_perp)

# Neglected effect: the film follows the wafer while it cools from growth.
alpha_si, alpha_ge, cooling = 4e-6, 7e-6, 600.0
alpha_film = alpha_si + x * (alpha_ge - alpha_si)
wafer_hot = A_SI * (1 + alpha_si * cooling)
free_hot = a0 * (1 + alpha_film * cooling)
R_growth = (a_par * (1 + alpha_si * cooling) - wafer_hot) / (free_hot - wafer_hot)

other_shifts = [abs(y - x) for y in (x_finite, x_stiff, x_azimuth)]
assert abs(x_bowed - x) > max(other_shifts + [x_error])

print(f"a_Si = {A_SI:.6f} nm; a_Ge (rough) = {A_GE:.4f} nm; D = {D:.6f} nm")
print(f"Si C11, C12, C44 (rough) = {C_SI[0]:.0f}, {C_SI[1]:.0f}, {C_SI[2]:.0f} GPa")
print(f"Ge C11, C12, C44 (rough) = {C_GE[0]:.0f}, {C_GE[1]:.0f}, {C_GE[2]:.0f} GPa")
print(f"readings: a_par = {a_par:.4f} nm, a_perp = {a_perp:.4f} nm")
print(f"excess over Si: p = {p:.6f} nm, n = {n:.6f} nm")
print(f"quadratic c0 = {C_SI[0]*n + 2*C_SI[1]*p:.6f} GPa nm")
print(f"quadratic c1 = {dc[0]*n + 2*dc[1]*p - D*(C_SI[0]+2*C_SI[1]):.6f} GPa nm")
print(f"quadratic c2 = {-D*(dc[0]+2*dc[1]):.6f} GPa nm")
print(f"germanium fraction x = {x:.5f} (dimensionless)")
print(f"degree of relaxation R = {R:.5f} (dimensionless)")
print(f"two-variable search: x = {searched[0]:.5f}, R = {searched[1]:.5f}")
print(f"film C11 = {c11:.3f} GPa, C12 = {c12:.3f} GPa")
print(f"strain ratio k: (001) = {k:.5f}, (111) = {k111:.5f}")
print(f"unstrained film lattice constant a0 = {a0:.6f} nm")
print(f"strains: e_par = {100*e_par:.4f} %, e_perp = {100*e_perp:.4f} %")
print(f"biaxial modulus = {modulus:.2f} GPa; in-plane stress = {stress[0,0]:.4f} GPa")
print(f"dx/da_par = {dx_par:.3f} /nm, dx/da_perp = {dx_perp:.3f} /nm")
print(f"dR/da_par = {dR_par:.3f} /nm, dR/da_perp = {dR_perp:.3f} /nm")
print(f"independent reading errors of {reading:.4f} nm each:")
print(f"  error of x = {x_error:.4f}, error of R = {R_error:.4f}")
print(f"x from a_perp alone = {x_normal_only:.4f}")
print(f"x if wrongly taken as coherent = {x_coherent:.4f}")
print(f"x with k of pure Si: k = {k_si:.5f}, x = {x_fixed_k:.5f}")
print(f"bowing {bowing:.4f} nm (rough): x = {x_bowed:.4f}, R = {R_bowed:.4f}")
print(f"  shift of x = {x_bowed-x:+.4f}, shift of R = {R_bowed-R:+.5f}")
print(f"C111, C112, C123 (rough) = {C111:.0f}, {C112:.0f}, {C123:.0f} GPa")
print(f"  shift of x = {x_finite-x:+.2e}, shift of R = {R_finite-R:+.2e}")
print(f"k higher by 5 %: shift of x = {x_stiff-x:+.4f}, of R = {R_stiff-R:+.4f}")
print(f"other in-plane direction longer by {azimuth_difference:.4f} nm:")
print(f"  shift of x = {x_azimuth-x:+.4f}, shift of mean R = {R_azimuth-R:+.4f}")
print(f"mean expansion (rough): Si {alpha_si:.1e} /K, Ge {alpha_ge:.1e} /K")
print(f"cooling from growth by {cooling:.0f} K: R at growth = {R_growth:.4f}")
print(f"  R at growth minus R at room temperature = {R_growth-R:+.4f}")
print(f"largest round-trip error of x or R = {round_trip_error:.1e}")
print(f"random cases with one root in (0,1) = {cases}")
print("every check passed")
```

Output:

```
a_Si = 0.543102 nm; a_Ge (rough) = 0.5658 nm; D = 0.022698 nm
Si C11, C12, C44 (rough) = 166, 64, 80 GPa
Ge C11, C12, C44 (rough) = 129, 48, 67 GPa
readings: a_par = 0.5479 nm, a_perp = 0.5515 nm
excess over Si: p = 0.004798 nm, n = 0.008398 nm
quadratic c0 = 2.008197 GPa nm
quadratic c1 = -7.137455 GPa nm
quadratic c2 = 1.566158 GPa nm
germanium fraction x = 0.30128 (dimensionless)
degree of relaxation R = 0.70162 (dimensionless)
two-variable search: x = 0.30128, R = 0.70162
film C11 = 154.853 GPa, C12 = 59.180 GPa
strain ratio k: (001) = 0.76433, (111) = 0.41917
unstrained film lattice constant a0 = 0.549940 nm
strains: e_par = -0.3710 %, e_perp = 0.2836 %
biaxial modulus = 168.80 GPa; in-plane stress = -0.6263 GPa
dx/da_par = 19.109 /nm, dx/da_perp = 25.001 /nm
dR/da_par = 101.731 /nm, dR/da_perp = -58.224 /nm
independent reading errors of 0.0001 nm each:
  error of x = 0.0031, error of R = 0.0117
x from a_perp alone = 0.3700
x if wrongly taken as coherent = 0.2094
x with k of pure Si: k = 0.77108, x = 0.30093
bowing 0.0027 nm (rough): x = 0.3275, R = 0.7015
  shift of x = +0.0262, shift of R = -0.00008
C111, C112, C123 (rough) = -800, -450, -70 GPa
  shift of x = +4.80e-05, shift of R = -1.12e-04
k higher by 5 %: shift of x = -0.0019, of R = +0.0045
other in-plane direction longer by 0.0005 nm:
  shift of x = +0.0048, shift of mean R = +0.0250
mean expansion (rough): Si 4.0e-06 /K, Ge 7.0e-06 /K
cooling from growth by 600 K: R at growth = 0.6724
  R at growth minus R at room temperature = -0.0293
largest round-trip error of x or R = 2.0e-14
random cases with one root in (0,1) = 493
every check passed
```
